# Why Charged Dislocations and Donors Give GaN Mobility a Maximum: a program that tests the result

```python
"""Result under test: mobility normal to charged dislocations in n-type GaN
has a maximum versus electron density n. Screening shortens the line range L,
while neutrality adds donors, N_I = n + N*f/c.
N: lines per area; f: filled fraction; c: site spacing; beta = 4 k^2 L^2.
Elastic scattering, Boltzmann statistics, linear screening, uniform line charge
and fully ionized donors are assumed. The filling f is held fixed as n changes:
if the traps fill in equilibrium with the electrons, the rise can vanish, and
the maximum with it. Line scattering uses the Born approximation unless labelled
classical; near the peak, at the f used here, the classical rate is more accurate.
All quantities are SI unless a printed label says otherwise."""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import (eval_legendre, gamma, j0, k0, lpmv,
                           roots_genlaguerre)

e, hbar = C.e, C.hbar
mass = 0.20 * C.m_e
eps = 9.0 * C.epsilon_0
spacing, temperature = 0.52e-9, 300.0
lines, filling = 1e14, 0.03
kT = C.k * temperature
trapped = lines * filling / spacing
strength = e**2 * filling / (2 * np.pi * eps * spacing)
n_low, n_high = 2e21, 2e23
grid = np.geomspace(n_low, n_high, 41)
x, wx = roots_genlaguerre(40, 1.5)
wx = wx / gamma(2.5)
k = np.sqrt(2 * mass * kT * x) / hbar


def length(n):
    return np.sqrt(eps * kT / (e**2 * n))


def born_line_rate(k_perp, L, density=lines):
    prefactor = density * mass * e**4 * filling**2 * L**4
    prefactor /= hbar**3 * eps**2 * spacing**2
    return prefactor * (1 + 4 * k_perp**2 * L**2)**-1.5


def angular_factor(beta):
    return 1.5 * (1/(1+beta) - 1/beta + np.arctan(np.sqrt(beta))/beta**1.5)


def impurity_rate(wave, L, donors):
    beta = 4 * wave**2 * L**2
    bracket = np.log1p(beta) - beta/(1+beta)
    return donors*mass*e**4*bracket/(8*np.pi*hbar**3*eps**2*wave**3)


def simple_mobility(n, donors=None, n_line=None, n_imp=None,
                    density=lines, impurities=True):
    donors = n + trapped if donors is None else donors
    L_line = length(n if n_line is None else n_line)
    L_imp = length(n if n_imp is None else n_imp)
    rate = born_line_rate(0.0, L_line, density)
    rate = rate * angular_factor(4*k**2*L_line**2)
    if impurities:
        rate = rate + impurity_rate(k, L_imp, donors)
    return e/mass * np.sum(wx/rate)


# Direct quadratures for the line potential and the scattering averages.
for q in (0.5, 3.0):
    transform = quad(lambda r: r*k0(r)*j0(q*r), 0, 45, limit=300)[0]
    assert abs(transform*(1+q*q)-1) < 1e-6
for kl in (0.4, 3.0):
    direct = quad(lambda a: (1-np.cos(a)) /
                  (1+2*kl**2*(1-np.cos(a)))**2, 0, 2*np.pi, limit=300)[0]
    L_test = length(1e22)
    golden = lines*mass/(2*np.pi*hbar**3)
    golden *= (e**2*filling/(eps*spacing))**2 * L_test**4 * direct
    assert abs(golden/born_line_rate(kl/L_test, L_test)-1) < 1e-7
for beta in (0.5, 30.0, 2000.0):
    direct = quad(lambda t: 0.75*np.sin(t)**3 *
                  (1+beta*np.sin(t)**2)**-1.5, 0, np.pi, limit=300)[0]
    assert abs(direct/angular_factor(beta)-1) < 1e-6
variance_integral = quad(lambda r: r*k0(r)**2, 0, 40, limit=300)[0]
assert abs(variance_integral-0.5) < 1e-7

# Angular Boltzmann equation: odd associated Legendre functions of order one.
orders = np.arange(1, 26, 2)
node, weight = np.polynomial.legendre.leggauss(600)
theta = np.pi*(node+1)/2
wtheta = np.pi/2*weight*np.sin(theta)
basis = np.array([lpmv(1, j, np.cos(theta)) *
                  np.sqrt((2*j+1)/(2*j*(j+1))) for j in orders])
node, weight = np.polynomial.legendre.leggauss(300)
log_min, log_max = np.log(1e-8), np.log(2.0)
y = np.exp((log_max-log_min)*(node+1)/2+log_min)
wy = weight*(log_max-log_min)/2*y
loss = np.array([1-eval_legendre(j, 1-y) for j in orders])


def classical_width(s):
    """Transport width divided by L, for s = A / transverse energy."""
    log_r = brentq(lambda t: k0(np.exp(t))-1/s, -650, 5)
    turning = np.exp(log_r)+np.geomspace(1e-6, 25, 500)
    v, wv = np.polynomial.legendre.leggauss(160)
    angle, wa = np.pi*(v+1)/4, np.pi*wv/4
    w = np.sin(angle)
    ratio2 = np.maximum(1-s*k0(turning), 0)
    radicand = s*(k0(turning)[:, None]-k0(turning[:, None]/w))
    radicand += ratio2[:, None]*np.cos(angle)**2
    integral = np.sum(wa*np.cos(angle)/np.sqrt(radicand), axis=1)
    deflection = np.pi-2*np.sqrt(ratio2)*integral
    impact = np.r_[0.0, turning*np.sqrt(ratio2)]
    return 2*np.trapezoid(np.r_[2.0, 1-np.cos(deflection)], impact) \
        if hasattr(np, "trapezoid") else \
        2*np.trapz(np.r_[2.0, 1-np.cos(deflection)], impact)


s_table = np.geomspace(0.003, 1000, 45)
g_table = np.array([classical_width(s) for s in s_table])
weak_ratio = classical_width(0.01)/(np.pi**2*0.01**2/8)
assert abs(weak_ratio-1) < 0.04  # next order in s is a few per cent


def classical_line_rate(k_perp, L):
    s = strength/(hbar**2*k_perp**2/(2*mass))
    g = np.exp(np.interp(np.log(s), np.log(s_table), np.log(g_table)))
    return lines*hbar*k_perp/mass*L*g


def solved_mobility(n, classical=False, lattice=0.0, size=len(orders),
                    details=False):
    L, donors = length(n), n+trapped
    potential2 = (e**2/eps)**2/(2*k[:, None]**2*y+L**-2)**2
    imp = (potential2*wy) @ loss.T
    imp *= (donors*mass*k/(2*np.pi*hbar**3))[:, None]
    k_perp = k[:, None]*np.sin(theta)
    rate = (classical_line_rate if classical else born_line_rate)(k_perp, L)
    matrix = np.matmul(basis[None, :, :]*(rate*wtheta)[:, None, :], basis.T)
    index = np.arange(len(orders))
    matrix[:, index, index] += imp+lattice
    matrix = matrix[:, :size, :size]
    source = np.zeros((len(k), size, 1))
    source[:, 0, 0] = 1
    tau = np.linalg.solve(matrix, source)[:, 0, 0]
    result = e/mass*np.sum(wx*tau)
    if details:
        local = np.sum(basis[0]**2*wtheta/(imp[:, :1]+lattice+rate), axis=1)
        return result, e/mass*np.sum(wx*local), imp
    return result


def peak(function):
    fit = minimize_scalar(lambda t: -function(np.exp(t)),
                          bounds=np.log([n_low, n_high]), method="bounded",
                          options={"xatol": 1e-4})
    return np.exp(fit.x), -fit.fun


n_peak, mu_peak = peak(simple_mobility)
n_solved, mu_solved = peak(solved_mobility)
n_classical, mu_classical = peak(lambda n: solved_mobility(n, True))
lattice_mobility = 0.2
lattice_rate = e/(mass*lattice_mobility)
n_lattice, mu_lattice = peak(lambda n: solved_mobility(n, lattice=lattice_rate))


def peak_balance(n):
    L = length(n)
    beta = 4*(2*mass*3*kT/hbar**2)*L**2
    left = trapped*(1+3*np.pi**2/8*filling/spacing*L)
    return left-n*(np.log(beta)-2)


n_formula = brentq(peak_balance, n_low, 1e23)
assert abs(n_formula/n_peak-1) < 0.10  # logarithm taken at one energy

curves = [
    np.array([simple_mobility(n) for n in grid]),
    np.array([solved_mobility(n) for n in grid]),
    np.array([solved_mobility(n, True) for n in grid]),
    np.array([solved_mobility(n, lattice=lattice_rate) for n in grid])]
for curve in curves:
    top = np.argmax(curve)
    assert 0 < top < len(grid)-1
    assert np.all(np.diff(curve[:top+1]) > 0)
    assert np.all(np.diff(curve[top:]) < 0)
frozen_line = np.array([simple_mobility(n, n_line=n_peak) for n in grid])
frozen_donors = np.array([simple_mobility(n, donors=n_peak+trapped)
                         for n in grid])
no_lines = np.array([simple_mobility(n, donors=n, density=0) for n in grid])
assert np.all(np.diff(frozen_line) < 0)
assert np.all(np.diff(frozen_donors) > 0)
assert np.all(np.diff(no_lines) < 0)
line_slope = np.log(simple_mobility(2*n_low, impurities=False) /
                    simple_mobility(n_low, impurities=False))/np.log(2)
assert abs(line_slope-0.5) < 0.03

for n in (n_low, 1e22, n_high):
    exact, upper, imp = solved_mobility(n, details=True)
    closed = impurity_rate(k, length(n), n+trapped)
    assert np.max(abs(imp[:, 0]/closed-1)) < 1e-3
    assert np.all(imp[:, 1:] >= imp[:, :1])
    assert simple_mobility(n) <= exact*(1+1e-4)
    assert exact <= upper*(1+1e-6)
    assert abs(solved_mobility(n, size=7)/exact-1) < 0.01

print(f"Mass: {mass/C.m_e:.2f} electron masses")
print(f"Relative permittivity: {eps/C.epsilon_0:.1f}")
print(f"Site spacing: {spacing*1e9:.2f} nm; temperature: {temperature:.0f} K")
print(f"Line density: {lines:.2e} m^-2; filled fraction: {filling:.3f}")
print(f"Electrons trapped on lines: {trapped:.3e} m^-3")
print(f"Line energy A: {strength/e*1e3:.2f} meV; A/kT: {strength/kT:.3f}")
N_c = 2*(mass*kT/(2*np.pi*hbar**2))**1.5
print(f"Highest n / band density of states: {n_high/N_c:.3f}")
print("Mobilities below in m^2/(V s); L in nm; n in m^-3")
print("n | L | line only | donors only | averaged rate | solved | upper bound")
for n in (2e21, 5e21, 1e22, 2e22, 5e22, 2e23):
    exact, upper, _ = solved_mobility(n, details=True)
    line_only = simple_mobility(n, impurities=False)
    donor_only = simple_mobility(n, density=0)
    print(f"{n:.1e} | {length(n)*1e9:.2f} | {line_only:.3f} | "
          f"{donor_only:.3f} | {simple_mobility(n):.3f} | "
          f"{exact:.3f} | {upper:.3f}")
print(f"Line-only logarithmic slope at low n: {line_slope:.3f}")
print(f"Peak n, closed condition: {n_formula:.3e} m^-3")
print(f"Peak n, averaged rate: {n_peak:.3e} m^-3")
print(f"Peak mobility, averaged rate: {mu_peak:.3f} m^2/(V s)")
print(f"Peak n, solved: {n_solved:.3e} m^-3 = {n_solved/1e6:.3e} cm^-3")
print(f"Peak mobility, solved: {mu_solved:.3f} m^2/(V s) = "
      f"{mu_solved*1e4:.0f} cm^2/(V s)")
print(f"Solved peak / mobility at lowest n: {mu_solved/curves[1][0]:.3f}")
print(f"Solved peak / mobility at highest n: {mu_solved/curves[1][-1]:.3f}")
print("Controls, averaged rate: mobility at highest n / at lowest n")
print(f"  line screening frozen: {frozen_line[-1]/frozen_line[0]:.3f}")
print(f"  donor number frozen: {frozen_donors[-1]/frozen_donors[0]:.3f}")
print(f"  no dislocations: {no_lines[-1]/no_lines[0]:.3f}")
print(f"Peak n, classical line scattering: {n_classical:.3e} m^-3")
print(f"Peak mobility, classical lines: {mu_classical:.3f} m^2/(V s)")
print(f"Classical peak / lowest-n value: {mu_classical/curves[2][0]:.3f}")
print(f"Classical / Born width at A/E=0.01: {weak_ratio:.4f}")
for f_test in (filling, 0.5):
    s = strength*f_test/filling/(2*kT)
    born = np.pi**2*s**2/8
    width = classical_width(s)
    print(f"f={f_test:.2f}, transverse E=2kT: width/L classical "
          f"{width:.3f}, Born {born:.3f}, Born/classical {born/width:.2f}")
for label, n in (("lowest n", n_low), ("solved peak", n_solved)):
    rms = np.sqrt(2*np.pi*variance_integral*lines)*length(n)*strength/kT
    print(f"Rms line-potential fluctuation / kT at {label}: {rms:.3f}")
print(f"Chosen lattice mobility: {lattice_mobility:.3f} m^2/(V s)")
print(f"Peak n with lattice rate: {n_lattice:.3e} m^-3")
print(f"Peak mobility with lattice rate: {mu_lattice:.4f} m^2/(V s)")
print(f"  peak / lowest-n value: {mu_lattice/curves[3][0]:.4f}")
print(f"  peak / highest-n value: {mu_lattice/curves[3][-1]:.4f}")
print("OK")
```

Output:

```
Mass: 0.20 electron masses
Relative permittivity: 9.0
Site spacing: 0.52 nm; temperature: 300 K
Line density: 1.00e+14 m^-2; filled fraction: 0.030
Electrons trapped on lines: 5.769e+21 m^-3
Line energy A: 18.46 meV; A/kT: 0.714
Highest n / band density of states: 0.089
Mobilities below in m^2/(V s); L in nm; n in m^-3
n | L | line only | donors only | averaged rate | solved | upper bound
2.0e+21 | 80.18 | 1.585 | 4.753 | 1.188 | 1.563 | 1.668
5.0e+21 | 50.71 | 2.524 | 3.852 | 1.523 | 1.828 | 1.945
1.0e+22 | 35.86 | 3.598 | 2.902 | 1.604 | 1.788 | 1.879
2.0e+22 | 25.36 | 5.147 | 1.980 | 1.428 | 1.501 | 1.549
5.0e+22 | 16.04 | 8.330 | 1.079 | 0.955 | 0.965 | 0.977
2.0e+23 | 8.02 | 17.795 | 0.401 | 0.392 | 0.392 | 0.393
Line-only logarithmic slope at low n: 0.507
Peak n, closed condition: 9.077e+21 m^-3
Peak n, averaged rate: 8.942e+21 m^-3
Peak mobility, averaged rate: 1.608 m^2/(V s)
Peak n, solved: 6.382e+21 m^-3 = 6.382e+15 cm^-3
Peak mobility, solved: 1.844 m^2/(V s) = 18440 cm^2/(V s)
Solved peak / mobility at lowest n: 1.180
Solved peak / mobility at highest n: 4.698
Controls, averaged rate: mobility at highest n / at lowest n
  line screening frozen: 0.181
  donor number frozen: 4.386
  no dislocations: 0.022
Peak n, classical line scattering: 9.016e+21 m^-3
Peak mobility, classical lines: 1.478 m^2/(V s)
Classical peak / lowest-n value: 1.316
Classical / Born width at A/E=0.01: 1.0303
f=0.03, transverse E=2kT: width/L classical 0.327, Born 0.157, Born/classical 0.48
f=0.50, transverse E=2kT: width/L classical 4.787, Born 43.689, Born/classical 9.13
Rms line-potential fluctuation / kT at lowest n: 1.015
Rms line-potential fluctuation / kT at solved peak: 0.568
Chosen lattice mobility: 0.200 m^2/(V s)
Peak n with lattice rate: 7.954e+21 m^-3
Peak mobility with lattice rate: 0.1639 m^2/(V s)
  peak / lowest-n value: 1.0389
  peak / highest-n value: 1.4037
OK
```
